# Hartree–Fock diagonal Born–Oppenheimer correction from finite-difference determinant overlaps

For H$_2$ at a separation of 0.74 angstrom, displacing the nuclei by $\pm0.01$ angstrom gives a diagonal Born–Oppenheimer correction of 0.012537 eV. Displacing them by $\pm10^{-8}$ angstrom gave $-0.0737$ eV in one run; this number is rounding noise, and its size and sign change with the solver and the machine. The correction is a sum of squared norms and cannot be negative, so the smaller step has destroyed the result. The scheme below needs a controlled step, a controlled sign and orbitals that are converged consistently at the two displaced geometries.

## What is computed

Algebra is in atomic units; numerical energies are in eV and lengths in angstrom. Let $\Phi(R)$ be a real, normalized Hartree–Fock determinant for nuclei held at $R$. Derivatives are taken in space-fixed coordinates, at fixed electron positions. Bare nuclear masses $M_A$ are used.

Insert the product $\Phi(R)\chi(R)$ into the nuclear kinetic energy and project on $\Phi$. For one nuclear coordinate $X$, with a prime for $\partial/\partial X$,

$$\langle\Phi|(\Phi\chi)''\rangle=\chi''+2\langle\Phi|\Phi'\rangle\chi'+\langle\Phi|\Phi''\rangle\chi .$$

Differentiating $\langle\Phi|\Phi\rangle=1$ gives $2\langle\Phi|\Phi'\rangle=0$, because $\Phi$ is real. Differentiating once more gives $\langle\Phi'|\Phi'\rangle+\langle\Phi|\Phi''\rangle=0$. The middle term therefore vanishes. Multiplication of the last one by $-1/(2M_A)$ leaves a positive energy that adds to the Hartree–Fock potential surface:

$$E_D=\sum_{A}\sum_{i=x,y,z}\frac{g_{Ai}}{2M_A},\qquad g_{Ai}=\left\langle\frac{\partial\Phi}{\partial R_{Ai}}\middle|\frac{\partial\Phi}{\partial R_{Ai}}\right\rangle .$$

This is a recoil energy: it measures how fast the electronic state must change when a nucleus moves. It is of first order in $1/M$ and contains no Breit interaction.

The hydrogen atom fixes the prefactor. There $\Phi$ depends on $r-R$, so $\partial\Phi/\partial R_i=-\partial\Phi/\partial r_i$ and $E_D=\langle p^2\rangle/(2M)=1/(2M)$, since the exact ground state has $\langle p^2\rangle=1$. The exact energy is $-\mu/2$ with $\mu=M/(M+1)$, which lies above the fixed-nucleus value $-1/2$ by $1/[2(M+1)]$. The two expressions agree to first order in $1/M$. Numerically $1/(2M)$ is 0.007410 eV and the exact shift is 0.007406 eV. The overlap scheme in the cc-pVTZ basis, with a single step of 0.005 angstrom, gives 0.007406 eV. Its target is $1/(2M)$; basis and step errors lower it by about $4\times10^{-6}$ eV, so the match with the exact shift in the last digit is accidental. The comparison confirms the prefactor, not the second-order mass term.

## The difference formula

Let $\Phi_\pm$ be the determinants at $X\pm\delta$, with signs chosen so that they belong to one smooth function of $X$. Taylor expansion gives

$$\Phi_\pm=\Phi\pm\delta\Phi'+\tfrac12\delta^2\Phi''\pm\tfrac16\delta^3\Phi'''+\dots$$

The even terms cancel in the difference:

$$\Phi_+-\Phi_-=2\delta\Phi'+\tfrac13\delta^3\Phi'''+O(\delta^5).$$

Its squared norm has the cross term $2(2\delta)(\delta^3/3)\langle\Phi'|\Phi'''\rangle$, so

$$\|\Phi_+-\Phi_-\|^2=4\delta^2\langle\Phi'|\Phi'\rangle+\tfrac43\delta^4\langle\Phi'|\Phi'''\rangle+O(\delta^6).$$

Both determinants are normalized, so the same squared norm equals $2-2S$ with $S=\langle\Phi_+|\Phi_-\rangle$. Division by $4\delta^2$ yields

$$g(\delta)\equiv\frac{1-S}{2\delta^2}=\langle\Phi'|\Phi'\rangle+\frac{\delta^2}{3}\langle\Phi'|\Phi'''\rangle+O(\delta^4).$$

The even-power series assumes smooth dependence on $X$, as provided by an isolated SCF solution in a Gaussian basis that moves with the nuclei.

The second term can be evaluated for a single atom. Moving the nucleus translates $\Phi$ rigidly, so $\Phi'=-D\Phi$ and $\Phi'''=-D^3\Phi$, where $D$ is the sum of $\partial/\partial x$ over electrons. Since $D$ is anti-Hermitian,

$$\langle\Phi'|\Phi'''\rangle=\langle D\Phi|D^3\Phi\rangle=-\langle D^2\Phi|D^2\Phi\rangle=-\langle P_x^4\rangle ,$$

where $P_x$ is the total electronic momentum. For an atom the leading step error is thus negative. For hydrogen at $\delta=0.005$ angstrom, the ratio of the computed error to $-\delta^2\langle p_x^4\rangle/3$ is 0.9996.

If $g(\delta)=g_0+c\delta^2+O(\delta^4)$, then $g(2\delta)=g_0+4c\delta^2+O(\delta^4)$. The unknown $c$ drops out of

$$g_0=\frac{4g(\delta)-g(2\delta)}{3}+O(\delta^4).$$

## The determinant overlap

Write the overlap of two $N$-electron determinants as a double sum over permutations $P,Q$ of their spin orbitals, with prefactor $1/N!$. Relabelling the electrons makes each of the $N!$ choices of $P$ contribute equally. What remains is

$$S=\sum_Q \mathrm{sgn}(Q)\prod_i s_{i,Q(i)}=\det s,\qquad s_{ij}=\langle\varphi_i^{+}|\varphi_j^{-}\rangle .$$

Orbitals of opposite spin are orthogonal, so the matrix has two blocks:

$$S=\det s_\alpha\,\det s_\beta,\qquad s_\sigma=C_{+,\sigma}^{T}\,S^{AO}_{+-}\,C_{-,\sigma}.$$

Here $C_{\pm,\sigma}$ holds the occupied columns, and $(S^{AO}_{+-})_{\mu\nu}=\langle\chi_\mu^+|\chi_\nu^-\rangle$ is taken between basis functions at the two geometries. An overlap matrix from one geometry would omit the motion of the basis functions.

An orthogonal rotation $O$ of the occupied orbitals in one run multiplies $S$ by $\det O=\pm1$. Orbital ordering and mixing within a degenerate occupied shell are therefore harmless, apart from this sign.

## Fixing the phase

Two separate SCF runs do not know about each other's sign. The smooth branch has $S\to+1$ as $\delta\to0$, so the rule is to replace $S$ by $|S|$.

In real closed-shell RHF the two spin blocks are equal and $S=(\det s_\alpha)^2\ge0$. An RHF calculation on H$_2$ therefore cannot reveal a missing phase rule; an open-shell determinant can. For the nitrogen quartet (UHF/cc-pVDZ, nuclear mass rounded to 14 u) at $\delta=0.001$ angstrom, reversing one occupied orbital changes $S$ from $+0.99975619$ to $-0.99975619$. With the sign left in, the estimate is too large by the factor

$$\frac{1+0.99975619}{1-0.99975619}\approx8200 .$$

The $x$-axis energy term accordingly becomes 149 eV instead of 0.0182 eV.

The absolute value does not repair a change of electronic state. If the two runs land on orthogonal solutions, $|S|=0$ and $g=1/(2\delta^2)$. An implementation should require $1-|S|\ll1$ and check that $g$ approaches a limit as $\delta$ is reduced.

## Pseudocode

```
input: geometry R, masses M[A], basis, step d
E_D = 0
for each nucleus A and axis i:
    for h in (d, 2d):
        C_plus  = converged occupied orbitals at R[A,i] + h
        C_minus = converged occupied orbitals at R[A,i] - h
        S_ao = AO overlap between the two geometries
        S = 1
        for spin in (alpha, beta):
            S *= det(C_plus[spin]^T S_ao C_minus[spin])
        stop if 1 - |S| is not small
        g[h] = (1 - |S|) / (2 h^2)
    E_D += (4 g[d] - g[2d]) / (3 * 2 * M[A])
return E_D
```

An empty spin block has determinant 1. Lengths and masses must be in atomic units here.

For $N_{\rm at}$ nuclei without symmetry there are $3N_{\rm at}$ coordinates, two steps and two signs, hence $12N_{\rm at}$ SCF calculations. With $n$ basis functions and $n_o$ occupied orbitals of one spin, dense multiplication costs of order $n_on^2+n_o^2n$ and the determinant of order $n_o^3$. Coordinates are independent, so two coefficient sets need to be held at a time.

## Choosing the step

For H$_2$ (RHF/cc-pVTZ) the errors below are relative to the analytic derivative result described later.

| Step (angstrom) | Error of $E_D$ (eV) |
|---:|---:|
| 0.04 | $-9.00\times10^{-5}$ |
| 0.02 | $-2.29\times10^{-5}$ |
| 0.01 | $-5.77\times10^{-6}$ |
| 0.005 | $-1.44\times10^{-6}$ |
| $10^{-4}$ | $-1.05\times10^{-9}$ |
| $10^{-8}$ | $-8.63\times10^{-2}$ |

Halving the step from 0.02 to 0.01 angstrom reduces the error by a factor 3.98, close to the 4 expected from $\delta^2$.

The failure at the last step follows from the size of $1-S$. The extrapolated norms are $g_\perp=0.92061$ angstrom$^{-2}$ for a perpendicular axis and $g_\parallel=1.18114$ angstrom$^{-2}$ along the bond. With $2\delta^2=2\times10^{-16}$ angstrom$^2$, the true deficits $1-S$ are about $1.8\times10^{-16}$ and $2.4\times10^{-16}$. Double-precision numbers just below 1 are spaced by $1.1\times10^{-16}$, so the deficits are comparable with the spacing, and accumulated rounding can push a computed $S$ above 1. That makes $g$ negative. The last table entry is therefore not reproducible: repeated calculations at this step scatter at least between $-0.09$ and $+0.02$ eV.

An error $u$ in $S$ changes $g$ by a magnitude $u/(2\delta^2)$. Model the combined energy error as $a\delta^2+b/\delta^2$, with positive $a$ and $b$. Its derivative, $2a\delta-2b/\delta^3$, vanishes at $\delta_{\rm opt}=(b/a)^{1/4}$. The 0.01 angstrom entry gives $a\approx0.058$ eV angstrom$^{-2}$. If the whole error at $10^{-8}$ angstrom is assigned to rounding, $b\approx8.6\times10^{-18}$ eV angstrom$^2$. Then $\delta_{\rm opt}\approx1.1\times10^{-4}$ angstrom. Since $b$ rests on one sample of an erratic error, this is an order of magnitude; other samples give $b$ from $6\times10^{-19}$ to $1\times10^{-17}$ eV angstrom$^2$, and hence $\delta_{\rm opt}$ from about $6\times10^{-5}$ to $1.2\times10^{-4}$ angstrom.

The raw value at $10^{-4}$ angstrom is indeed closer to the analytic result than the extrapolation from 0.01 and 0.02 angstrom, which misses it by about $4\times10^{-8}$ eV. The digits of the $10^{-4}$ angstrom entry are not stable: different initial guesses for the two runs move its error between about $-3\times10^{-9}$ and $+2\times10^{-9}$ eV. The larger pair is still the safer default, because it tolerates a larger mismatch between the orbital errors of the two displaced runs.

## Sensitivity to orbital convergence

Suppose that the doubly occupied orbital at $X+\delta$ is rotated by a small angle $\eta$ towards a virtual orbital $a$:

$$\tilde\varphi_+=\cos\eta\,\varphi_++\sin\eta\,a_+ .$$

Let $s=\langle\varphi_+|\varphi_-\rangle$ and $t=\langle a_+|\varphi_-\rangle$. Since $\langle a|\varphi\rangle=0$ at every geometry, $\langle a'|\varphi\rangle=-\langle a|\varphi'\rangle$, and

$$t=\delta\left(\langle a'|\varphi\rangle-\langle a|\varphi'\rangle\right)+O(\delta^2)=-2\delta\langle a|\varphi'\rangle+O(\delta^2).$$

The new determinant overlap is $(s\cos\eta+t\sin\eta)^2\approx s^2-\eta^2+2\eta t$, where $s\approx1$ was used in the small terms. Therefore

$$\Delta g\approx\frac{\eta^2-2\eta t}{2\delta^2}=\frac{2\eta\langle a|\varphi'\rangle}{\delta}+\frac{\eta^2}{2\delta^2}.$$

For $\eta=10^{-4}$ rad towards the lowest virtual orbital and $\delta=0.01$ angstrom, the parallel norm changes by $-0.582\%$; the formula predicts $-0.585\%$. The sign of the dominant linear term follows the arbitrary phase of the virtual orbital; the opposite phase gives a positive change of nearly the same size. At $\delta=10^{-4}$ angstrom the linear part would be a hundred times larger and the quadratic part ten thousand times larger, so the same one-sided orbital error would ruin the result.

This amplification acts on the difference between the errors of the two runs. If both geometries carry the same smoothly varying error, $\tilde\varphi$ is still a smooth function of $X$, and $g$ changes by an amount of order $\eta$ with no inverse power of $\delta$. Runs that start from the same kind of guess and stop after the same number of iterations can be of this kind, but a run that stops one iteration earlier than its partner is not. Converging on the orbital gradient guards against such a mismatch. Near a variational minimum the energy error is quadratic in $\eta$, whereas $\Delta g$ has a linear term, so a small energy change between iterations is the weaker criterion. The example uses a gradient threshold of $10^{-8}$ atomic units.

## An analytic check for H$_2$

For one doubly occupied orbital, $\Phi'=\varphi'\varphi+\varphi\varphi'$ in the spatial part. Hence

$$\langle\Phi'|\Phi'\rangle=2\langle\varphi'|\varphi'\rangle+2\langle\varphi|\varphi'\rangle^2=2\langle\varphi'|\varphi'\rangle ,$$

because the real orbital stays normalized. With $\varphi=\sum_\mu C_\mu\chi_\mu$,

$$\varphi'=\sum_\mu\left(C'_\mu\chi_\mu+C_\mu\chi'_\mu\right).$$

To find $C'$, let $F$ and $\mathbf S$ be the Fock and overlap matrices at one geometry and differentiate $FC=\varepsilon\mathbf SC$:

$$F'C+FC'=\varepsilon'\mathbf SC+\varepsilon\mathbf S'C+\varepsilon\mathbf SC'.$$

Expand $C'=U_0C+\sum_aU_aC_a$ over the occupied and virtual orbitals, and multiply by $C_a^T$ from the left. Orthonormality gives $C_a^T\mathbf SC=0$, $C_a^T\mathbf SC'=U_a$ and $C_a^TFC'=\varepsilon_aU_a$. Thus

$$(\varepsilon_a-\varepsilon)U_a+C_a^T(F'-\varepsilon\mathbf S')C=0 .$$

Differentiating $C^T\mathbf SC=1$ gives $U_0=-\tfrac12C^T\mathbf S'C$. The matrix $F'$ contains the density response and hence the unknown $U_a$, so these are coupled linear equations. They use no displaced geometry. If their matrix becomes singular, the orbital response can diverge. Where it does, the determinant is not a smooth function of $R$ and the difference formula loses its basis.

## The H$_2$ result

Displacing all six coordinates confirms that the nuclei are equivalent and the two perpendicular axes equal. Two coordinates then suffice, and $E_D=(2g_\perp+g_\parallel)/M_p$, with $M_p$ the proton mass. Extrapolation gives

$$E_D=\frac{4(0.01253700)-0.01251982}{3}=0.01254273\ \text{eV},$$

or 101.2 cm$^{-1}$. The analytic value is 0.01254277 eV. The two perpendicular axes contribute 0.00764 eV and the bond axis 0.00490 eV, each for both nuclei together.

Numerical agreement at this level says nothing about the accuracy of the model. The RHF correction is 0.01233 eV in cc-pVDZ, 0.01254 eV in cc-pVTZ and 0.01256 eV in cc-pVQZ. Full configuration interaction in cc-pVTZ, differenced in the same way with correlated two-electron states, gives 0.01422 eV, or 114.7 cm$^{-1}$. The missing correlation contribution of 0.00168 eV is 12% of that value. In cc-pVQZ the full-CI value stays at 0.01422 eV and the correlation contribution is 0.00166 eV. It far exceeds both the step error and the last basis-set change, so the value 101.2 cm$^{-1}$ (101.3 cm$^{-1}$ in cc-pVQZ) belongs to the Hartree–Fock model and not to the correlated molecule.

## More electrons and heavier atoms

The nitrogen atom tests determinants with several orbitals. Rigid translation gives $g_x=\langle P_x^2\rangle$. For a determinant of real orbitals,

$$\langle P_x^2\rangle=\sum_i\langle i|p_x^2|i\rangle-\sum_{ij}^{\text{same spin}}|\langle i|p_x|j\rangle|^2 .$$

The first sum comes from the squares $p_x^2$ of single electrons. The products for different electrons give a direct term, which vanishes because $\langle i|p_x|i\rangle=0$ for real orbitals, and the exchange term shown. Summed over axes and divided by $2M$, the parts are $0.05801-0.00340=0.05461$ eV. The extrapolated overlaps also give 0.05461 eV, so the determinants carry the Pauli term without extra work. These are cc-pVDZ values; in cc-pVQZ the exchange term grows to 0.00344 eV and the total falls by $4\times10^{-5}$ eV to 0.05457 eV.

Compact core orbitals require smaller steps. A hydrogen-like 1s orbital of nuclear charge $Z$ depends on position through $Zr$, so its overlap after displacement depends on $Z\delta$. For this one orbital, $\delta$ scales as $1/Z$ at fixed relative truncation error. In a many-electron atom the scaling is only approximate: in cc-pVDZ at 0.01 angstrom divided by $Z$, the unextrapolated relative error grows from $3.6\times10^{-4}$ for helium to $5.4\times10^{-4}$ for krypton. This suggests 0.01 angstrom divided by $Z$ as a starting point; for nitrogen that is 0.0014 angstrom, and the calculation used 0.001 and 0.002 angstrom.

## Table of computed values

```
proton mass / electron mass: 1836.1527
H atom DBOC, cc-pVTZ: 0.007406 eV
H atom exact reduced-mass shift: 0.007406 eV
H atom step error / predicted error: 0.9996
H2 bond length: 0.74 angstrom
H2 RHF/cc-pVTZ energy: -30.82962 eV
H2 six-coordinate DBOC, step 0.01 angstrom: 0.01253700 eV
step 4e-02 angstrom: DBOC 0.01245278 eV, error -9.00e-05 eV
step 2e-02 angstrom: DBOC 0.01251982 eV, error -2.29e-05 eV
step 1e-02 angstrom: DBOC 0.01253700 eV, error -5.77e-06 eV
step 5e-03 angstrom: DBOC 0.01254133 eV, error -1.44e-06 eV
step 1e-04 angstrom: DBOC 0.01254277 eV, error -1.05e-09 eV
step 1e-08 angstrom: DBOC -0.07371814 eV, error -8.63e-02 eV
error ratio, steps 0.02 and 0.01 angstrom: 3.979
H2 extrapolated DBOC: 0.01254273 eV = 101.164 cm^-1
H2 coupled-perturbed DBOC: 0.01254277 eV
<dPhi|dPhi> per nucleus, one perpendicular axis: 0.92061 angstrom^-2
<dPhi|dPhi> per nucleus, parallel axis: 1.18114 angstrom^-2
H2 perpendicular part, both nuclei: 0.0076410 eV
H2 parallel part, both nuclei: 0.0049017 eV
orbital rotation 1e-04 rad, step 0.01 angstrom:
  relative change of parallel term, computed: -5.81546e-03
  relative change of parallel term, predicted: -5.85088e-03
H2 RHF/cc-pvdz extrapolated DBOC: 0.0123321 eV
H2 RHF/cc-pvqz extrapolated DBOC: 0.0125610 eV
H2 full-CI/cc-pVTZ energy: -31.90078 eV
H2 full-CI/cc-pVTZ DBOC: 0.0142219 eV = 114.71 cm^-1
correlation part of H2 DBOC: 0.0016792 eV
N atom DBOC from overlaps: 0.0546091 eV
N atom DBOC from momentum integrals: 0.0546092 eV
N atom one-electron part: 0.0580063 eV
N atom Pauli part: -0.0033971 eV
N overlap before and after one orbital sign flip, step 0.001 angstrom: +0.99975619, -0.99975619
N x-axis term, sign fixed: 0.018199 eV
N x-axis term, negative overlap left in: 149.2732 eV
```
